# Total resistance of a circular transmission-line structure with Bessel-function contact terms

A flat metal disc of radius $a$ lies on a thin conducting sheet. Around it, after a bare gap, lies a concentric metal ring with inner radius $b$ and outer radius $c$. A current $I$ enters through the disc, crosses the gap and leaves through the ring. The problem is to find the resistance between the two metals.

The bare sheet has sheet resistance $R_g$, and the sheet under metal has $R_k$, which may differ because contact formation can alter the layer. The interface has specific contact resistivity $\rho_c$: the voltage across it divided by the current density through it. Both metals are taken as equipotentials, the sheet as isotropic and very thin, the interface as linear and the flow as steady. Current is counted positive when it flows outward.

## (a) Find the equation for the sheet potential under a metal

Let $V(r)$ be the sheet potential, $V_m$ the potential of the metal above it, and $I(r)$ the total sheet current crossing the circle of radius $r$.

**Solution.** An annulus of width $dr$ has length $dr$ along the flow and width $2\pi r$ across it, so its resistance is $R_k\,dr/(2\pi r)$. Outward current flows down the potential:

$$\frac{dV}{dr}=-\frac{R_k}{2\pi r}I(r).$$

The same annulus receives current from the metal over an area $2\pi r\,dr$, with density $(V_m-V)/\rho_c$. In steady flow this must equal the growth of the sheet current:

$$\frac{dI}{dr}=\frac{2\pi r}{\rho_c}(V_m-V).$$

Define $u=V-V_m$. As $V_m$ is constant, the first equation gives

$$I(r)=-\frac{2\pi}{R_k}\,r\frac{du}{dr}.\qquad(1)$$

Inserting this in the second gives

$$-\frac{2\pi}{R_k}\frac{d}{dr}\left(r\frac{du}{dr}\right)=-\frac{2\pi r}{\rho_c}u .$$

Multiply by $-R_k/(2\pi r)$ and expand the derivative:

$$\frac{d^2u}{dr^2}+\frac1r\frac{du}{dr}-\frac{u}{L^2}=0,\qquad L=\sqrt{\frac{\rho_c}{R_k}}.\qquad(2)$$

The transfer length $L$ sets the scale of distance over which current passes between sheet and metal. In the variable $x=r/L$, equation (2) is the modified Bessel equation of order zero. Its independent solutions are $I_0(x)$ and $K_0(x)$, with $I_0'=I_1$ and $K_0'=-K_1$. Bessel functions carry an index; the current $I$ does not.

## (b) Find the contact resistance of the disc

**Solution.** Near the centre $K_0(x)$ behaves as $-\ln x$. By (1) it would give a finite current through a circle of vanishing radius, hence a point source at the centre. There is none, so $u=A\,I_0(r/L)$ and

$$I(r)=-\frac{2\pi r}{R_kL}A\,I_1(r/L).$$

At the disc edge the sheet carries the full current, $I(a)=I$. With $\alpha=a/L$,

$$A=-\frac{R_kL}{2\pi a}\frac{I}{I_1(\alpha)},\qquad \frac{I(r)}{I}=\frac{r\,I_1(r/L)}{a\,I_1(\alpha)}.$$

The negative $A$ says that the sheet lies below the metal in potential, as it must when current flows from metal to sheet. The contact resistance is the drop from the metal to the sheet at the edge, divided by $I$:

$$R_{\rm disc}=\frac{V_m-V(a)}{I}=-\frac{u(a)}{I}=\frac{R_kL}{2\pi a}\frac{I_0(\alpha)}{I_1(\alpha)}.\qquad(3)$$

It includes both the interface and the sheet beneath the disc.

## (c) Find the contact resistance of the ring

**Solution.** The ring does not reach the centre, so both solutions are allowed: $u=C I_0(r/L)+D K_0(r/L)$, where $V_m$ is now the ring potential. No current passes the outer edge, so $u'(c)=0$. With $\gamma=c/L$ this means $C I_1(\gamma)=D K_1(\gamma)$, which is met by $C=BK_1(\gamma)$ and $D=BI_1(\gamma)$. Hence

$$u=B\,[K_1(\gamma)I_0(r/L)+I_1(\gamma)K_0(r/L)].$$

Differentiation changes the sign of the $K_0$ term, and (1) supplies another minus sign:

$$I(r)=\frac{2\pi r B}{R_kL}\,[I_1(\gamma)K_1(r/L)-K_1(\gamma)I_1(r/L)].$$

Current now flows from sheet to metal, so the drop is $u(b)$. Dividing by $I(b)=I$ cancels $B$. With $\beta=b/L$,

$$R_{\rm ring}=\frac{R_kL}{2\pi b}F,\qquad
F=\frac{I_0(\beta)K_1(\gamma)+K_0(\beta)I_1(\gamma)}{K_1(\beta)I_1(\gamma)-I_1(\beta)K_1(\gamma)}.\qquad(4)$$

To see the effect of the outer edge, divide above and below by $I_1(\gamma)$ and set $\eta=K_1(\gamma)/I_1(\gamma)$:

$$F=\frac{K_0(\beta)+\eta I_0(\beta)}{K_1(\beta)-\eta I_1(\beta)}.$$

Since $K_1$ falls and $I_1$ rises with argument, the denominator is positive for $\gamma>\beta$. A positive $\eta$ raises the numerator and lowers the denominator, so a finite ring has more resistance than an unlimited one. For large arguments $\eta\approx\pi e^{-2\gamma}$, while $I_0(\beta)/K_0(\beta)\approx e^{2\beta}/\pi$. The numerator and the denominator each change by about $e^{-2(c-b)/L}$, so the relative correction is about $2e^{-2(c-b)/L}$. For a ring several transfer lengths wide,

$$F\simeq\frac{K_0(\beta)}{K_1(\beta)}.$$

## (d) Add the gap and obtain the total resistance

**Solution.** No current leaves the bare sheet, so $I(r)=I$ throughout the gap. Integrating Ohm's law gives

$$V(a)-V(b)=\frac{IR_g}{2\pi}\int_a^b\frac{dr}{r}=\frac{IR_g}{2\pi}\ln\frac ba .$$

The drops from disc metal to sheet, across the gap, and from sheet to ring metal are in series. Their sum divided by $I$ is

$$R=\frac{R_g}{2\pi}\ln\frac ba+\frac{R_kL}{2\pi a}\frac{I_0(\alpha)}{I_1(\alpha)}+\frac{R_kL}{2\pi b}F.\qquad(5)$$

For a wide ring and equal sheets, $R_g=R_k=R_s$, this becomes

$$R=\frac{R_s}{2\pi}\left[\ln\frac ba+\frac La\frac{I_0(a/L)}{I_1(a/L)}+\frac Lb\frac{K_0(b/L)}{K_1(b/L)}\right].\qquad(6)$$

## (e) Determine the signs and leading sizes of the Bessel corrections

Take a wide ring. Compare each Bessel ratio with one, its value for a straight edge.

**Solution.** The integral representations

$$I_n(x)=\frac1\pi\int_0^\pi e^{x\cos\theta}\cos n\theta\,d\theta,\qquad K_n(x)=\int_0^\infty e^{-x\cosh t}\cosh nt\,dt$$

give, for $x>0$,

$$I_0-I_1=\frac1\pi\int_0^\pi e^{x\cos\theta}(1-\cos\theta)\,d\theta>0,$$

$$K_1-K_0=\int_0^\infty e^{-x\cosh t}(\cosh t-1)\,dt>0.$$

Thus $I_0/I_1>1$ and $K_0/K_1<1$: curvature raises the disc term and lowers the ring term.

For the sizes, let $p=I_0/I_1$. The Bessel equation for $I_0$ gives $I_1'=I_0-I_1/x$, so

$$p'=\frac{I_0'}{I_1}-\frac{I_0I_1'}{I_1^2}=1-p^2+\frac px .$$

At large $x$ the ratio tends to one, so put $p=1+p_1/x+p_2/x^2+\cdots$. The terms in $1/x$ give $0=-2p_1+1$, hence $p_1=1/2$. Those in $1/x^2$ give $-p_1=-2p_2-p_1^2+p_1$, hence $p_2=3/8$.

For $q=K_0/K_1$, the relation $K_1'=-K_0-K_1/x$ gives $q'=-1+q^2+q/x$. With $q=1+q_1/x+q_2/x^2+\cdots$, the first order is $0=2q_1+1$, so $q_1=-1/2$. The second is $-q_1=2q_2+q_1^2+q_1$, so $q_2=3/8$. Therefore

$$\frac{I_0}{I_1}=1+\frac1{2x}+\frac3{8x^2}+\cdots,\qquad \frac{K_0}{K_1}=1-\frac1{2x}+\frac3{8x^2}+\cdots .$$

The first correction has a geometrical reading. A strip of width $L$ just inside the disc edge has area $\pi[a^2-(a-L)^2]=2\pi aL(1-L/2a)$. Since $\rho_c=R_kL^2$, the interface resistance of that strip is

$$\frac{\rho_c}{2\pi aL(1-L/2a)}=\frac{R_kL}{2\pi a}\left(1+\frac{L}{2a}+\cdots\right).$$

The strip outside radius $b$ has area $2\pi bL(1+L/2b)$ and gives the opposite correction. The strip picture agrees to first order only; its second coefficient is $1/4$, not $3/8$.

Summing the corrections to the two contacts gives

$$\Delta R=\frac{R_kL^2}{4\pi}\left(\frac1{a^2}-\frac1{b^2}\right)+\frac{3R_kL^3}{16\pi}\left(\frac1{a^3}+\frac1{b^3}\right)+\cdots.\qquad(7)$$

The first term vanishes as $b$ approaches $a$, whereas the second does not. The two corrections thus largely cancel when both the gap width $b-a$ and $L$ are small compared with $a$.

## (f) Examine the straight-edge and small-disc limits

**Solution.** Let $a$ become very large at fixed gap width $s=b-a$, with a wide ring. Then $\ln(1+s/a)\approx s/a$, both Bessel factors tend to one, and $1/b\approx1/a$. Equation (5) becomes

$$R\approx\frac{R_gs+2R_kL}{2\pi a},$$

the result for two straight contacts of width $2\pi a$.

Now let the disc be small, $a\ll L$. The series $I_0(x)=1+x^2/4+\cdots$ and $I_1(x)=(x/2)(1+x^2/8+\cdots)$ give $I_0/I_1\approx(2/x)(1+x^2/8)$. From (3),

$$R_{\rm disc}\approx\frac{R_kL}{2\pi a}\frac{2L}{a}\left(1+\frac{a^2}{8L^2}\right)=\frac{\rho_c}{\pi a^2}+\frac{R_k}{8\pi}.$$

The first term is an interface used uniformly over its whole area. In that case $I(r)=Ir^2/a^2$, and the power lost in the sheet is

$$\int_0^a\frac{R_kI(r)^2}{2\pi r}dr=\frac{R_kI^2}{2\pi a^4}\int_0^a r^3dr=\frac{R_k}{8\pi}I^2,$$

which accounts for the second.

## (g) Evaluate the resistance for a gallium nitride electron sheet

Take an AlGaN/GaN sheet with electron density $n=10^{13}$ cm$^{-2}$, mobility $\mu=1600$ cm$^2$/Vs and $\rho_c=10^{-5}$ $\Omega\,$cm$^2$. Let $a=20$, $b=30$ and $c=60$ μm, and let the sheet be the same under metal as in the gap.

**Solution.** The sheet resistance is $R_s=1/(en\mu)=390.1\ \Omega$ per square, where $e$ is the elementary charge. In micrometre units $\rho_c=1000\ \Omega\,$μm$^2$, so

$$L=\sqrt{1000/390.1}=1.601\ \text{μm},\qquad \alpha=12.49,\quad\beta=18.74.$$

The ring is almost 19 transfer lengths wide, so its outer edge has no visible effect. The Bessel factors are $I_0/I_1=1.0427$ and $K_0/K_1=0.9743$. With $R_s/2\pi=62.09\ \Omega$, the three terms are

$$R_{\rm gap}=62.09\ln1.5=25.17\ \Omega,$$

$$R_{\rm disc}=62.09\times\frac{1.601}{20}\times1.0427=5.18\ \Omega,$$

$$R_{\rm ring}=62.09\times\frac{1.601}{30}\times0.9743=3.23\ \Omega.$$

The total is $R=33.58\ \Omega$. Curvature adds $0.212\ \Omega$ at the disc and removes $0.085\ \Omega$ at the ring, a net $+0.127\ \Omega$, or 0.4% of the total. The two terms of (7) give $0.1105+0.0155=0.126\ \Omega$.

If current used the whole disc uniformly, the interface would contribute only $\rho_c/(\pi a^2)=0.80\ \Omega$, but by part (f) the sheet beneath would add $R_s/(8\pi)=15.52\ \Omega$. The current instead crowds towards the edge, accepting more loss at the interface for much less in the sheet, and the two together come to $5.18\ \Omega$. Of the current, 64.8% crosses within one $L$ of the disc edge. The figure is 62.3% at the ring and $1-e^{-1}=63.2\%$ at a straight edge. For large radii $I_1(x)\propto e^x/\sqrt x$, so the fraction still in the sheet one $L$ inside the disc is about $e^{-1}\sqrt{1-L/a}$. With $K_1(x)\propto e^{-x}/\sqrt x$, the fraction under a wide ring is about $e^{-1}\sqrt{1+L/b}$. These account for the opposite shifts.

A ring only 2 μm wide, with $b$ unchanged, has $F=1.153$. Its contact resistance is $3.82\ \Omega$, about 18% above the wide-ring value.

## (h) Assess the extraction of contact resistivity and the limits of the model

Use (5) to generate resistances at $a=20$ μm and ring width 30 μm. Fit them with both Bessel factors set to one, then consider an error in the gap width and the other assumptions.

**Solution.** Gaps of 4, 6, 10, 15, 20 and 30 μm give 20.51, 25.18, 33.58, 42.70, 50.65 and 64.03 $\Omega$. With unit factors the model is

$$R=\frac{R_s}{2\pi}\ln\frac ba+\frac{R_sL}{2\pi}\left(\frac1a+\frac1b\right),$$

which is linear in $R_s$ and $R_sL$. An unweighted least-squares fit returns $R_s=391.1\ \Omega$ per square and $L=1.608$ μm. Then $\rho_c=R_sL^2=1.011\times10^{-5}\ \Omega\,$cm$^2$, 1.1% above the input. The error is small for this set of radii; equation (7) shows that the corrections grow as $L/a$ increases.

Now let each true gap be 0.2 μm wider than its nominal value, with $a$ fixed. A nonlinear least-squares fit of the full formula to the nominal gaps returns a $\rho_c$ that is 11.6% too high. The straight-edge limit explains the size: $s+2L$ is raised by 0.2 μm, so $L$ appears 0.1 μm longer. Since $\rho_c\propto L^2$ at fixed sheet resistance, this estimate gives $(1.701/1.601)^2-1\approx13\%$. Here the edge position matters more than the Bessel factors.

The chosen sheet and contact values are rough typical ones for alloyed contacts to AlGaN/GaN; good contacts can have a considerably lower $\rho_c$. In real devices the layer under the metal may be altered. Halving $R_k$ while holding $R_g$ and $\rho_c$ fixed lowers $R$ from 33.58 to $31.17\ \Omega$, a 7% change. To leading order the contacts contain $R_kL=\sqrt{\rho_cR_k}$, so a fit that assumes equal sheets returns approximately $\rho_cR_k/R_g$ in place of $\rho_c$. Temperature of use matters more: if mobility is assumed to fall as $T^{-2}$, with $n$ and $\rho_c$ fixed, heating from 300 to 450 K raises $R_s$ to $878\ \Omega$ per square and $R$ to $69.2\ \Omega$.

Metal resistance changes the total far less. For a metal sheet of $0.2\ \Omega$ per square, held at fixed potential for $r<5$ μm and $r>55$ μm, a resistor network of annuli 0.02 μm wide gives an added $0.057\ \Omega$. This is only 0.2% of $R$, but it adds almost entirely to the contact terms. If it is ignored in a fit of the full formula to the six gaps, with the outer probe kept 25 μm beyond the ring's inner edge, $\rho_c$ comes out about 1.3% too high. That is as large as the error from setting the Bessel factors to one. This assumes circular probes; a single needle on the ring would break the symmetry.

The remaining assumptions can be sized as follows.

- **Thickness.** In a uniform layer of thickness $t$, insulated below, the potential relative to the disc metal has modes $\cos(\kappa z)I_0(\kappa r)$. Matching the current at the interface gives $\kappa t\tan\kappa t=t^2/L^2$. For $t\ll L$ the slowest mode has $1/\kappa^2\approx L^2+t^2/3$. With $t=5$ nm its decay length exceeds $L$ by about 2 parts per million.
- **Transport.** For one occupied subband with two spins, the Fermi wave number is $k_F=\sqrt{2\pi n}$. The mean free path $\hbar k_F\mu/e$ is about 83 nm, well below both $L$ and the gaps. With effective mass $0.2m_e$, the Fermi energy $\pi\hbar^2n/m$ is 0.12 eV, so the sheet is degenerate at room temperature. Equation (5) needs only its measured sheet resistance and remains applicable.
- **Linearity.** At 1 mA the contact drops are 5.2 and 3.2 mV, below $k_BT/e=25.9$ mV at 300 K. That alone does not guarantee a linear interface. If the current density followed $e^{eV/k_BT}-1$, with $V$ the interface voltage and the same slope at zero voltage, the contact terms would shift by about 2 to 4% at this current, roughly as much as the Bessel factors change them. One contact is biased forward and the other in reverse, so the two shifts have opposite signs and partly cancel. The total changes by only 0.11 to 0.13 $\Omega$, or 0.3 to 0.4%, with a sign set by the polarity. The shift shrinks in proportion to the current, so linearity should be checked by repeating the measurement at a lower current and with the polarity reversed. An interface that conducts by tunnelling can be linear, and its resistance is then contained in $\rho_c$. The largest gap field, $IR_s/(2\pi a)=3.1\times10^{-5}$ MV/cm, is far below the rough scales of 0.01 MV/cm for high-field transport and 3 MV/cm for breakdown.

Numerical values quoted here were computed with a short program.
